# Direct periodic start or repeated cycling in a dose-purge reactor model: a numerical check

```python
"""
Result under test: a linear dose-purge reactor, dn/dt = A_k n + b_k in phase k,
has the periodic state n* = (I - Phi)^(-1) gamma, where n -> Phi n + gamma is
the map of one whole cycle, composed from the matrix exponentials of its phases.

n     : amounts of water in the stores (umol)
A_k   : transfer rates in phase k (1/s);  b_k : supply (umol/s)
Stores: showerhead plenum (one or more cells), wafer gap, wall sites, dead leg
Cycle : water dose, purge, metal dose, purge; it starts with the water dose.
The independent road is repeated cycling with an adaptive ODE solver.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson, solve_ivp
from scipy.linalg import expm

# ---------- inputs: rough values; wall rates and dead leg are assumed ----------
temperature = 500.0            # K
pressure = 1.0                 # Torr
dose_sccm, purge_sccm = 300.0, 400.0
water_supply = 20.0            # umol/s during the water dose
water_time, purge_time, metal_time = 0.5, 2.0, 1.0   # s
plenum_volume = 300.0          # cm3
gap_radius, gap_height = 16.0, 1.0                   # cm
leg_volume, throat_area, throat_length = 20.0, 0.2, 5.0  # cm3, cm2, cm
adsorb_rate, desorb_rate = 0.03, 0.05                # 1/s
diffusion_ref = 0.25           # cm2/s, water in carrier gas, 1 atm, 298 K
site_density = 5.0             # wall sites per nm2
growth_per_cycle = 0.12        # nm of MgO
mgo_density, mgo_molar_mass = 3.58, 40.30            # g/cm3, g/mol
molecule_diameter = 0.37e-9    # m, carrier gas

# ---------- derived quantities ----------
pressure_pa = pressure * const.torr
gap_area = np.pi * gap_radius**2
gap_volume = gap_area * gap_height
diffusion = (diffusion_ref * const.atm / pressure_pa
             * (temperature / 298.0)**1.75)
throat_exchange = diffusion * throat_area / throat_length   # cm3/s


def volume_flow(sccm):
    """Flow in cm3/s at reactor pressure and temperature."""
    return sccm / 60 * const.atm / pressure_pa * temperature / 273.15


def micro_torr(amount):
    """Partial pressure in the gap; umol/cm3 equals mol/m3."""
    return (amount / gap_volume * const.R * temperature
            / const.torr * 1e6)


def transfer(matrix, source, target, rate):
    matrix[source, source] -= rate
    if target is not None:
        matrix[target, source] += rate


def reactor_matrix(flow, cells=1, k_ads=adsorb_rate, k_des=desorb_rate,
                   with_leg=True):
    gap, wall, leg = cells, cells + 1, cells + 2
    matrix = np.zeros((cells + 3, cells + 3))
    cell_volume = plenum_volume / cells
    for i in range(cells):
        transfer(matrix, i, i + 1, flow / cell_volume)
    transfer(matrix, gap, None, flow / gap_volume)
    transfer(matrix, gap, wall, k_ads)
    transfer(matrix, wall, gap, k_des)
    if not with_leg:
        return matrix[:-1, :-1]
    transfer(matrix, 0, leg, throat_exchange / cell_volume)
    transfer(matrix, leg, 0, throat_exchange / leg_volume)
    return matrix


def make_phases(purge=purge_time, dose_flow=volume_flow(dose_sccm), **options):
    a_dose = reactor_matrix(dose_flow, **options)
    a_purge = reactor_matrix(volume_flow(purge_sccm), **options)
    none = np.zeros(len(a_dose))
    supply = none.copy()
    supply[0] = water_supply
    return [(a_dose, supply, water_time), (a_purge, none, purge),
            (a_dose, none, metal_time), (a_purge, none, purge)]


def phase_map(matrix, supply, duration):
    size = len(supply)
    block = np.zeros((size + 1, size + 1))
    block[:size, :size] = matrix
    block[:size, size] = supply
    full = expm(block * duration)
    return full[:size, :size], full[:size, size]


def cycle_map(phases):
    size = len(phases[0][1])
    phi, gamma = np.eye(size), np.zeros(size)
    for phase in phases:
        e, g = phase_map(*phase)
        phi, gamma = e @ phi, e @ gamma + g
    return phi, gamma


def periodic_state(phases):
    phi, gamma = cycle_map(phases)
    return np.linalg.solve(np.eye(len(gamma)) - phi, gamma)


def phase_ends(phases, start):
    states = [start]
    for phase in phases:
        e, g = phase_map(*phase)
        states.append(e @ states[-1] + g)
    return states


def residual(phases, cells=1):
    """Periodic water pressure in the gap when the metal dose begins."""
    return micro_torr(phase_ends(phases, periodic_state(phases))[2][cells])


def spectral_radius(matrix):
    return max(abs(np.linalg.eigvals(matrix)))


def integrate(phase, start, times=None, max_step=np.inf):
    matrix, supply, duration = phase
    result = solve_ivp(lambda t, n: matrix @ n + supply, (0, duration), start,
                       method="DOP853", rtol=1e-10, atol=1e-13,
                       t_eval=times, max_step=max_step)
    assert result.success
    return result.y


GAP, WALL, LEG = 1, 2, 3
phases = make_phases()
phi, gamma = cycle_map(phases)
fixed = periodic_state(phases)
rho = spectral_radius(phi)
ends = phase_ends(phases, fixed)

# ---------- test: repeated cycling from an empty reactor ----------
history = [np.zeros(4)]
first_residual = None
for cycle in range(65):
    state = history[-1]
    for index, phase in enumerate(phases):
        state = integrate(phase, state)[:, -1]
        if cycle == 0 and index == 1:
            first_residual = micro_torr(state[GAP])
    history.append(state)
history = np.array(history)
cycling_difference = np.max(abs(history[-1] / fixed - 1))
assert cycling_difference < 1e-6

# convergence factor and number of cycles seen in the cycling
wall_error = abs(history[:, WALL] / fixed[WALL] - 1)
observed_factor = wall_error[20] / wall_error[19]
assert abs(observed_factor - rho) < 1e-5
cycles_seen = int(np.argmax(wall_error < 0.01))
cycles_estimate = np.log(0.01) / np.log(rho)
assert abs(cycles_seen - cycles_estimate) <= 1.0

# ---------- test: time integrals and balance over the periodic cycle ----------
outflow_quadrature, outflow_formula = [], []
wall_peak, gap_peak = 0.0, 0.0
for phase, start, end in zip(phases, ends[:-1], ends[1:]):
    matrix, supply, duration = phase
    exit_rate = -matrix[:, GAP].sum()
    times = np.linspace(0, duration, 2001)
    path = integrate(phase, start, times, max_step=0.02)
    outflow_quadrature.append(exit_rate * simpson(path[GAP], x=times))
    integral = np.linalg.solve(matrix, end - start - supply * duration)
    outflow_formula.append(exit_rate * integral[GAP])
    wall_peak = max(wall_peak, path[WALL].max())
    gap_peak = max(gap_peak, path[GAP].max())
assert np.allclose(outflow_quadrature, outflow_formula, rtol=1e-5, atol=0)
supplied = water_supply * water_time
assert abs(sum(outflow_quadrature) / supplied - 1) < 1e-6
carried_metal = outflow_formula[2]

# ---------- test: one store against its closed form ----------
k, s, t_dose, t_purge = 3.0, 2.0, 0.5, 1.0
one = [(np.array([[-k]]), np.array([s]), t_dose),
       (np.array([[-k]]), np.array([0.0]), t_purge)]
closed = (s / k * (1 - np.exp(-k * t_dose)) * np.exp(-k * t_purge)
          / (1 - np.exp(-k * (t_dose + t_purge))))
assert abs(periodic_state(one)[0] / closed - 1) < 1e-12

# ---------- test: random networks with an outlet in one phase only ----------
rng = np.random.default_rng(5)
largest_column_sum = 0.0
for trial in range(20):
    network = []
    for index in range(3):
        matrix = np.zeros((5, 5))
        for source in range(5):
            for target in range(5):
                if source != target and rng.random() < 0.3:
                    transfer(matrix, source, target, rng.uniform(0.1, 1))
        if index == 1:
            transfer(matrix, 0, None, 1.0)
            for source in range(1, 5):
                transfer(matrix, source, source - 1, 1.0)
        network.append((matrix, rng.random(5), rng.uniform(0.5, 1.5)))
    net_phi, net_gamma = cycle_map(network)
    largest_column_sum = max(largest_column_sum, net_phi.sum(axis=0).max())
    net_fixed = periodic_state(network)
    assert net_phi.sum(axis=0).max() < 1 and net_fixed.min() >= 0
    state = 10 * rng.random(5)
    for _ in range(2000):
        state = net_phi @ state + net_gamma
    assert np.allclose(state, net_fixed, rtol=1e-8)

# ---------- test: a wall that never releases has no periodic state ----------
trap_phi, trap_gamma = cycle_map(make_phases(k_des=0.0))
assert abs(spectral_radius(trap_phi) - 1) < 1e-12
trap = [np.zeros(4)]
for _ in range(40):
    trap.append(trap_phi @ trap[-1] + trap_gamma)
trap_steps = np.diff(np.array(trap)[:, WALL])
assert trap_steps[-1] > 0 and abs(trap_steps[-1] / trap_steps[-10] - 1) < 1e-9

# ---------- origin of the residual water ----------
full_residual = micro_torr(ends[2][GAP])
only_leg = residual(make_phases(k_ads=0.0))
only_wall = residual(make_phases(with_leg=False))
neither = residual(make_phases(k_ads=0.0, with_leg=False))
assert abs((only_leg + only_wall) / full_residual - 1) < 0.02
assert neither < 1e-3 * full_residual

# ---------- neglected effects ----------
wetted_area = 2 * gap_area
formula_units = mgo_density / mgo_molar_mass * growth_per_cycle * 1e-7
water_needed = formula_units * wetted_area * 1e6
wall_capacity = site_density * 1e14 * wetted_area / const.N_A * 1e6
gas_in_gap = pressure_pa * gap_volume / (const.R * temperature)
mean_free_path = (const.k * temperature / (np.sqrt(2) * np.pi
                  * molecule_diameter**2 * pressure_pa))
split_residual = residual(make_phases(cells=6), cells=6)
pump_residual = residual(make_phases(dose_flow=volume_flow(purge_sccm)))
period = sum(phase[2] for phase in phases)


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


print(f"T {temperature:g} K, p {pressure:g} Torr, supply {water_supply:g} umol/s")
print(f"carrier: doses {dose_sccm:g}, purges {purge_sccm:g} sccm")
print(f"times: water {water_time:g}, purge {purge_time:g}, metal {metal_time:g} s")
print(f"gap: radius {gap_radius:g} cm, height {gap_height:g} cm")
print(f"throat: area {throat_area:g} cm2, length {throat_length:g} cm")
print(f"volumes: plenum {plenum_volume:g}, gap {gap_volume:.1f}, "
      f"leg {leg_volume:g} cm3")
print(f"wall rates: on {adsorb_rate:g}, off {desorb_rate:g} 1/s")
show("volume flow in doses", volume_flow(dose_sccm), "cm3/s")
show("volume flow in purges", volume_flow(purge_sccm), "cm3/s")
show("gap washout rate in purges", volume_flow(purge_sccm) / gap_volume, "1/s")
show("diffusion coefficient", diffusion, "cm2/s")
show("dead-leg exchange", throat_exchange, "cm3/s")
show("dead-leg emptying rate", throat_exchange / leg_volume, "1/s")
print("amounts in umol: plenum, gap, wall, leg")
for name, state in zip(["cycle start", "after water dose", "after purge 1",
                        "after metal dose"], ends):
    print(f" {name}: " + ", ".join(f"{x:.4e}" for x in state))
print(" last cycled state: " + ", ".join(f"{x:.4e}" for x in history[-1]))
show("cycles integrated", len(history) - 1, form="d")
show("largest relative difference", cycling_difference, form=".1e")
show("spectral radius of Phi", rho, form=".6f")
show("factor seen in cycling", observed_factor, form=".6f")
show("exp(-off rate x period)", np.exp(-desorb_rate * period), form=".6f")
show("largest column sum of Phi", phi.sum(axis=0).max(), form=".6f")
show("cycles to 1 % (wall), seen", cycles_seen, form="d")
show("cycles to 1 %, ln(0.01)/ln(rho)", cycles_estimate, form=".2f")
show("random networks, largest column sum", largest_column_sum, form=".4f")
show("no desorption: wall gain per cycle", trap_steps[-1], "umol")
show("gap water after water dose", micro_torr(ends[1][GAP]) / 1e3, "mTorr")
print("gap water pressure when the metal dose begins:")
show(" periodic", full_residual, "uTorr")
show(" first cycle", first_residual, "uTorr")
show(" periodic, wall only", only_wall, "uTorr")
show(" periodic, dead leg only", only_leg, "uTorr")
show(" periodic, neither", neither, "uTorr", ".1e")
for purge in (1.0, 4.0, 8.0):
    show(f" periodic, purges of {purge:g} s", residual(make_phases(purge)), "uTorr")
show("water supplied per cycle", supplied, "umol")
show("outflow per cycle, quadrature", sum(outflow_quadrature), "umol", ".6f")
show("water carried in metal dose", carried_metal, "umol")
show("water needed by growth per cycle", water_needed, "umol")
show("carried / needed", 100 * carried_metal / water_needed, "%", ".2f")
print("neglected effects:")
show(" growth uptake / supply", 100 * water_needed / supplied, "%", ".1f")
show(" peak water fraction of gap gas", 100 * gap_peak / gas_in_gap, "%", ".1f")
show(" peak wall filling", 100 * wall_peak / wall_capacity, "%", ".1f")
show(" mixing time across gap", 1e3 * gap_height**2 / diffusion, "ms", ".2f")
show(" mean free path / gap height", mean_free_path * 100 / gap_height, form=".4f")
show(" residual, plenum as 6 tanks, leg on first", split_residual, "uTorr")
show(" residual, equal volume flows", pump_residual, "uTorr")
print("PASS")
```

Running it gives:

```
T 500 K, p 1 Torr, supply 20 umol/s
carrier: doses 300, purges 400 sccm
times: water 0.5, purge 2, metal 1 s
gap: radius 16 cm, height 1 cm
throat: area 0.2 cm2, length 5 cm
volumes: plenum 300, gap 804.2, leg 20 cm3
wall rates: on 0.03, off 0.05 1/s
volume flow in doses: 6956 cm3/s
volume flow in purges: 9275 cm3/s
gap washout rate in purges: 11.53 1/s
diffusion coefficient: 470 cm2/s
dead-leg exchange: 18.8 cm3/s
dead-leg emptying rate: 0.9399 1/s
amounts in umol: plenum, gap, wall, leg
 cycle start: 6.3071e-06, 4.6555e-04, 1.0296e-01, 2.0157e-04
 after water dose: 8.6100e-01, 2.2526e+00, 1.2394e-01, 2.0130e-02
 after purge 1: 1.0510e-04, 8.2513e-04, 1.1956e-01, 3.3590e-03
 after metal dose: 5.5425e-05, 8.2508e-04, 1.1376e-01, 1.3156e-03
 last cycled state: 6.3071e-06, 4.6555e-04, 1.0296e-01, 2.0157e-04
cycles integrated: 65
largest relative difference: 1.8e-08
spectral radius of Phi: 0.760164
factor seen in cycling: 0.760164
exp(-off rate x period): 0.759572
largest column sum of Phi: 0.763455
cycles to 1 % (wall), seen: 17
cycles to 1 %, ln(0.01)/ln(rho): 16.79
random networks, largest column sum: 0.9997
no desorption: wall gain per cycle: 0.03187 umol
gap water after water dose: 87.34 mTorr
gap water pressure when the metal dose begins:
 periodic: 31.99 uTorr
 first cycle: 16.62 uTorr
 periodic, wall only: 20.14 uTorr
 periodic, dead leg only: 11.89 uTorr
 periodic, neither: 1.4e-05 uTorr
 periodic, purges of 1 s: 64.34 uTorr
 periodic, purges of 4 s: 13.39 uTorr
 periodic, purges of 8 s: 6.192 uTorr
water supplied per cycle: 10 umol
outflow per cycle, quadrature: 10.000000 umol
water carried in metal dose: 0.007898 umol
water needed by growth per cycle: 1.715 umol
carried / needed: 0.46 %
neglected effects:
 growth uptake / supply: 17.1 %
 peak water fraction of gap gas: 8.7 %
 peak wall filling: 9.7 %
 mixing time across gap: 2.13 ms
 mean free path / gap height: 0.0085
 residual, plenum as 6 tanks, leg on first: 31.86 uTorr
 residual, equal volume flows: 25.44 uTorr
PASS
```
